\section*{Bending of a Nanowire by a One-Sided Mismatched Shell}

\section*{Problem}

A long, straight nanowire has a round core of radius $R$. Material arriving from one side has left a coherent shell on half of it, with thickness $t\cos\phi$ for $|\phi|<\pi/2$ and zero elsewhere, where $t\ll R$. Take $z$ along the wire and $x=r\cos\phi$, so that the crest of the shell lies on the $+x$ side. Core and shell have the same elastic moduli. The misfit is
\begin{equation}
e=\frac{a_{\rm shell}-a_{\rm core}}{a_{\rm core}},\qquad |e|\ll1 ,
\end{equation}
where $a$ denotes the stress-free lattice constants. The wire is free to bend and carries no external load.

\begin{enumerate}
\item[(a)] For misfit along the axis, show that far from the ends the curvature has magnitude $2|e|t/R^2$ to first order in $t/R$. Which side is convex?
\item[(b)] A cubic shell is mismatched around the wire as well as along it. Does this change the curvature?
\item[(c)] A CdTe core with $R=40$ nm and length $L=3000$ nm, its axis along $\langle111\rangle$, carries a Cd$_{0.8}$Zn$_{0.2}$Te shell with $t=3$ nm. Find the bend radius, the tip deflection and the core strains, and judge the formula for this wire.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Far from the ends nothing depends on $z$ except the rigid rotation of the cross-sections. What form can the axial strain then take?
\item A free wire has no net axial force and no net bending moment. These two conditions fix two unknowns.
\item For (b), in-plane stresses enter the axial law through Poisson's ratio. Multiply the in-plane equilibrium equations by a vector field $\mathbf w$ and integrate. Look for a field whose symmetric gradient is $x$ times the unit matrix.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The curvature}

\textbf{Form of the strain.} Measure the total strain from the unstrained core lattice. Because the shell is coherent, the displacement is continuous and the total strain is compatible throughout the section. When the strain does not depend on $z$, every term with a $z$-derivative drops out of the compatibility equations, which leaves
\begin{equation}
\partial_x^2\varepsilon_{zz}=\partial_y^2\varepsilon_{zz}=\partial_x\partial_y\varepsilon_{zz}=0 .
\end{equation}
The axial strain is therefore linear in $x$ and $y$. The section and the misfit are even in $y$, so the moment balance about the other axis has no source and gives no term in $y$. Hence
\begin{equation}
\varepsilon_{zz}=\varepsilon_0+\kappa x .
\label{eq:lin}
\end{equation}
Two fibres a distance $\delta x$ apart differ in length by $\kappa\,\delta x\,L$. If the wire turns through an angle $\theta$, this difference is also $\theta\,\delta x$, so $\theta=\kappa L$ and $\kappa$ is the curvature. For $\kappa>0$ the fibres on the $+x$ side are longer, and that side is convex.

\textbf{Stress.} A stress-free shell would have axial strain $e$ relative to the core lattice. Let $e^*=e$ in the shell and $e^*=0$ in the core. Only the departure from $e^*$ costs stress:
\begin{equation}
\sigma_{zz}=E(\varepsilon_0+\kappa x-e^*) .
\label{eq:uni}
\end{equation}
In-plane stresses are left out here; part (b) shows that this does not affect the result.

\textbf{Balances.} Let $A$, $S=\int x\,dA$ and $I=\int x^2dA$ belong to the whole section, and $A_s$, $S_s$ to the shell alone. Setting $\int\sigma_{zz}\,dA=0$ and $\int x\sigma_{zz}\,dA=0$ and dividing by $E$ gives
\begin{align}
\varepsilon_0A+\kappa S&=eA_s, \label{eq:force}\\
\varepsilon_0S+\kappa I&=eS_s. \label{eq:moment}
\end{align}

\textbf{Thin shell.} The shell's area element is $t\cos\phi\;R\,d\phi$ and sits at $x=R\cos\phi$, so
\begin{align}
A_s&=Rt\int_{-\pi/2}^{\pi/2}\cos\phi\,d\phi=2Rt,\\
S_s&=R^2t\int_{-\pi/2}^{\pi/2}\cos^2\phi\,d\phi=\frac{\pi}{2}R^2t .
\end{align}
One cosine in $S_s$ is the thickness and the other is the lever arm. To leading order $A=\pi R^2$ and $I=\pi R^4/4$. The core is centred on the origin, so $S=S_s$, which is of order $t$. Since $\varepsilon_0$ and $\kappa$ are themselves of order $t$, the terms $\kappa S$ and $\varepsilon_0S$ are of order $t^2$ and drop out. Then
\begin{equation}
\kappa=\frac{eS_s}{I}=\frac{e\,\pi R^2t/2}{\pi R^4/4}=\frac{2et}{R^2},
\qquad
\varepsilon_0=\frac{eA_s}{A}=\frac{2et}{\pi R}.
\label{eq:main}
\end{equation}
The magnitude is $2|e|t/R^2$, as required. A shell with the larger lattice ($e>0$) lies on the convex side; one with the smaller lattice lies on the concave side. Young's modulus cancels because it sets both the driving moment and the resistance to it.

The core strain vanishes at $x=-\varepsilon_0/\kappa=-R/\pi$, not on the wire axis, because the shell stretches or compresses the wire as well as bending it. At the crest, $x=R$, the core strain is $(2+2/\pi)et/R$.

\subsection*{(b) Misfit around the wire}

The full axial law for an isotropic material, solved for the stress, is
\begin{equation}
\sigma_{zz}=E(\varepsilon_{zz}-e^*)+\nu(\sigma_{xx}+\sigma_{yy}) .
\label{eq:full}
\end{equation}
Transverse misfit creates in-plane stresses, and these could enter the balances through the last term. With no $z$-dependence, in-plane equilibrium reads $\partial_j\sigma_{ij}=0$ for $i,j\in\{x,y\}$. Multiply by a smooth field $w_i$, sum, and integrate by parts over the section. The outer surface is free of traction, and the contributions from the two sides of the interface cancel because traction is continuous there. What remains is
\begin{equation}
\int\sigma_{ij}\,\partial_jw_i\,dA=0 .
\label{eq:virtual}
\end{equation}
Choose $\mathbf w=\left(\tfrac12(x^2-y^2),\,xy\right)$. Then $\partial_xw_x=\partial_yw_y=x$, while $\partial_yw_x+\partial_xw_y=-y+y=0$, so the shear stress drops out:
\begin{equation}
\int x(\sigma_{xx}+\sigma_{yy})\,dA=0 .
\end{equation}
The choice $\mathbf w=(x,y)$ gives $\int(\sigma_{xx}+\sigma_{yy})\,dA=0$ in the same way. Both Poisson terms vanish from the balances, and \eqref{eq:force} and \eqref{eq:moment} stand unchanged for any shell thickness. (Exchanging $x$ and $y$ in the first field covers the moment about the other axis.) The answer is no: with equal moduli, transverse misfit leaves the curvature as it was.

This may seem odd, since the axial stress in a thin film on a thick substrate, mismatched equally in both directions, exceeds the uniaxial value $E|e|$ by the factor $1/(1-\nu)$. But the hoop stress of the shell also loads the core, and the Poisson response of the core removes that factor from the bending. A finite-element solution of the section with $t/R=0.075$, $\nu=0.296$ and equal moduli gives $\kappa R/e=0.1342$ both for axial misfit alone and for equal misfit in all directions. The balances on the same section also give $0.1342$. The factor $1/(1-\nu)=1.42$ does not appear.

The proof carries over to a cubic crystal with its axis along $\langle111\rangle$. A pure axial stress must there produce a strain unchanged by a $120^\circ$ turn about $z$, which means equal transverse strains and no shear. By the symmetry of the compliance matrix, the axial strain then depends on the other stresses through $\sigma_{xx}+\sigma_{yy}$ alone, as in \eqref{eq:full}.

\subsection*{(c) A CdTe wire}

The material constants are rough typical values, mixed linearly for the alloy. With lattice constants of 0.648 nm for CdTe and 0.610 nm for ZnTe,
\begin{align}
a_{\rm shell}&=0.8(0.648)+0.2(0.610)=0.6404\ \text{nm},\\
e&=\frac{0.6404-0.648}{0.648}=-1.173\,\%,\\
\kappa&=\frac{2(-0.01173)(3)}{40^2}=-4.40\times10^{-5}\ \text{nm}^{-1}.
\end{align}
The bend radius is $1/|\kappa|=22.7\ \mu$m, and the shell is on the concave side. The tip turns through $|\kappa|L=0.132$ rad, or $7.6^\circ$. For a wire clamped at its base, integrating the slope along the arc gives the deflection
\begin{equation}
\int_0^L\sin(|\kappa|s)\,ds=\frac{1-\cos(|\kappa|L)}{|\kappa|}=198\ \text{nm}.
\end{equation}
The core strain is $-0.23\,\%$ at the crest and $+0.12\,\%$ at the back. The shell at the crest keeps an elastic strain of $-0.23+1.17=0.94\,\%$, in tension: bending and axial compression of the wire together relieve only about a fifth of its misfit.

\textbf{How good is the formula here?} The finite shell thickness lowers the curvature by 10.5\,\% relative to $2|e|t/R^2$. The moduli are not quite equal: along $\langle111\rangle$, $E$ is 51.8 GPa in the core and 57.0 GPa in the shell. An isotropic finite-element model with this contrast, misfit in all directions and one Poisson ratio raises the curvature by 8.3\,\% relative to equal moduli; the full cubic constants of core and shell lower this figure to 7.2\,\%. Thickness and contrast together give $4.26\times10^{-5}$ nm$^{-1}$, a bend radius of $23.5\ \mu$m, in the isotropic model, and $23.7\ \mu$m in the cubic one; the core strains become $-0.22\,\%$ at the crest and $+0.12\,\%$ at the back. The thin-shell value is close because two errors of opposite sign nearly cancel for these numbers, which need not happen for another wire.

Two other effects are smaller. At a growth temperature 300 K higher, $|e|$ is about 1.5\,\% smaller, because the zinc-bearing shell expands more. A side beam perpendicular to the original axis delivers 0.9\,\% less material per unit length at the tip's final tilt.

The formula also requires a coherent shell. Consider a dislocation that relieves the axial misfit, with a Burgers vector of type $\tfrac12a_{\rm core}\langle110\rangle$ and length $b=a_{\rm core}/\sqrt2$. Its component along the $\langle111\rangle$ axis is either zero or $\sqrt{2/3}\,b$. As a rough planar-film estimate for a line running around the wire, the second kind releases $\sqrt{2/3}\,E|e|bt/(1-\nu)=6.0$ eV per nm of line. (The numerical output lists 3.7 eV/nm, which is for a component $b/2$, as in a (001) film.) Its line energy, taken as that of a pure edge dislocation with the same $b$ and with shear modulus $G=E/[2(1+\nu)]$, is $Gb^2[\ln(t/b)+1]/[4\pi(1-\nu)]=8.5$ eV/nm. In isotropic elasticity a screw part lowers this, for the line around the wire, by at most the factor $1-\nu/3$, to 7.7 eV/nm. Where such a Burgers vector lies in the interface, a line tilted to be perpendicular to it is pure edge and releases the full $E|e|bt/(1-\nu)=7.4$ eV/nm against 8.5. These figures seem to favour the coherent shell, but they do not settle the matter. The value $G=20$ GPa used here is the largest shear modulus of CdTe, equal to $C_{44}$; the smallest, $(C_{11}-C_{12})/2$, is only 8 GPa. Softer shear lowers the line energy enough to reverse the comparison. With the cubic constants of the core for the line energy and those of the shell for the film stress, the line around the wire costs 5.2 eV/nm and releases 7.0 if the crest faces $\langle110\rangle$; it costs 5.9 and releases 6.1 if the crest faces $\langle112\rangle$. With the axial strain reduced by bending to about $0.82|e|$, the release falls to 6.0 and 5.2 eV/nm. The result also depends on the core energy assumed in the logarithm. On this planar estimate the crest of the shell is therefore at or somewhat beyond the equilibrium limit of coherence, and the bend found above holds only if the shell does stay coherent.

\textbf{Comparison with real wires.} Diameters of tens of nanometres and lengths of a few micrometres are ordinary for vapour-grown semiconductor nanowires, so the geometry is not extreme. Real wires are often faceted, and the $\cos\phi$ profile assumes that atoms from a side beam stay where they land. Suppose instead that they spread evenly over the exposed half, with the shell area $2Rt$ unchanged. The thickness is then $2t/\pi$, and $\int h\cos\phi\,d\phi$ falls from $\pi t/2$ to $4t/\pi$. The curvature drops by the factor $8/\pi^2=0.81$ in the thin-shell limit (0.83 at $t/R=0.075$), a larger change than any found above. Diffusion to the shaded side would lower it further, and a uniform shell all round would not bend the wire at all.

\section*{Variation 1: the first thickness correction}

\textit{Find the next term of the curvature in $t/R$.}

Eliminating $\varepsilon_0$ from \eqref{eq:force} and \eqref{eq:moment}, with $S=S_s$, gives
\begin{equation}
\kappa=\frac{eS_s(1-A_s/A)}{I-S_s^2/A}.
\end{equation}
Integrating $r$ from $R$ to $R+t\cos\phi$, and using $\int_{-\pi/2}^{\pi/2}\cos^3\phi\,d\phi=4/3$,
\begin{align}
S_s&=\int\frac{\cos\phi}{3}\left[(R+t\cos\phi)^3-R^3\right]d\phi
=\frac{\pi R^2t}{2}\left(1+\frac{8t}{3\pi R}+\dots\right),\\
I&=\frac{\pi R^4}{4}+R^3t\int\cos^3\phi\,d\phi+\dots
=\frac{\pi R^4}{4}\left(1+\frac{16t}{3\pi R}+\dots\right).
\end{align}
Also $A_s/A=2t/(\pi R)+\dots$, while $S_s^2/A$ is smaller than $I$ by a factor of order $t^2/R^2$ and does not contribute. Adding the first-order terms, $8/(3\pi)-2/\pi-16/(3\pi)=-14/(3\pi)$, so
\begin{equation}
\kappa=\frac{2et}{R^2}\left(1-\frac{14}{3\pi}\frac tR+\dots\right).
\end{equation}
The largest term is the added bending stiffness of the shell. The coefficient is 1.485, so an error below 5\,\% needs roughly $t/R<0.03$. For $t/R=0.075$ the correction is $-11.1\,\%$, against $-10.5\,\%$ from the full section.

\section*{Variation 2: bending by surface stress}

\textit{There is no misfit, but the axial surface stress on the half $|\phi|<\pi/2$ exceeds that on the other half by $\Delta f$. Find the curvature.}

A strip of width $R\,d\phi$ carries the extra force $\Delta f\,R\,d\phi$ at lever arm $R\cos\phi$. The moment is $\Delta f\,R^2\int_{-\pi/2}^{\pi/2}\cos\phi\,d\phi=2R^2\Delta f$, and
\begin{equation}
|\kappa_f|=\frac{2R^2|\Delta f|}{E\,\pi R^4/4}=\frac{8|\Delta f|}{\pi ER^2}.
\end{equation}
The side with the larger tension becomes concave. For an assumed $\Delta f=0.1$ N/m on the CdTe core this is $3.1\times10^{-6}$ nm$^{-1}$, or 7.0\,\% of $2|e|t/R^2$. The ratio of the two curvatures, $4|\Delta f|/(\pi E|e|t)$, does not contain $R$: for a given $\Delta f$, surface stress matters most for thin or weakly mismatched shells, whatever the core radius.

If the hoop surface stress differs by the same $\Delta f$, the surface adds $\oint f\,x\,ds$ to the left side of \eqref{eq:virtual} for the first field $\mathbf w$, whose tangential strain is $x$. Then $\int x(\sigma_{xx}+\sigma_{yy})\,dA=-\oint f\,x\,ds$, and the Poisson term in \eqref{eq:full} reduces the curvature by the factor $1-\nu$, to about 4.9\,\% of $2|e|t/R^2$. The same factor cancels the $1/(1-\nu)$ of the film stress in part (b). The remaining values are listed in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
TESTS
curvature / (2et/R^2) at t/R = 1e-04: 0.999851
first correction coefficient, from section: 1.4853
first correction coefficient, 14/(3 pi): 1.4854
zero-strain line x/R, from section: -0.3183
zero-strain line x/R, -1/pi: -0.3183
crest strain/(e t/R), from section: 2.6362
crest strain/(e t/R), 2+2/pi: 2.6366
kappa R/e at example t/R, beam balance: 0.13422
kappa R/e, finite elements, axial misfit: 0.13421
kappa R/e, finite elements, full misfit: 0.13421
biaxial factor 1/(1-nu) that does not appear: 1.420
EXAMPLE INPUTS
core radius: 40 nm
shell crest thickness: 3 nm
wire length: 3000 nm
zinc fraction in shell: 0.20
lattice constants CdTe, ZnTe: 0.648, 0.610 nm
CdTe C11, C12, C44: 53, 37, 20 GPa
ZnTe C11, C12, C44: 71, 41, 31 GPa
expansion CdTe, ZnTe: 5e-06, 8e-06 1/K
EXAMPLE RESULTS
shell lattice constant: 0.6404 nm
misfit e: -1.173 %
t/R: 0.0750
signed curvature 2et/R^2: -4.398e-05 1/nm
bend radius: 22737 nm = 22.7 um
tip angle: 7.56 degrees
tip deflection: 198 nm
mean axial strain eps0: -0.0560 %
core strain at crest: -0.232 %
core strain at back: 0.120 %
elastic shell strain at crest: 0.941 %
NEGLECTED EFFECTS
curvature, finite thickness: 3.936e-05 1/nm
change from finite thickness: -10.5 %
first-order estimate of it: -11.1 %
Young's modulus <111>, core: 51.8 GPa
Young's modulus <111>, shell: 57.0 GPa
Poisson ratio <111>, core: 0.296
change from modulus contrast: 8.3 %
curvature, thickness and contrast: 4.261e-05 1/nm
bend radius, thickness and contrast: 23.5 um
assumed surface-stress difference: 0.1 N/m
its curvature: 3.07e-06 1/nm
its share of 2et/R^2: 7.0 %
misfit change for 300 K heating: 1.5 %
side-flux loss at tilted tip: 0.87 %
dislocation, energy released: 3.70 eV/nm
dislocation, line energy: 8.53 eV/nm
\end{verbatim}
